\section*{Current Through a Spin-Degenerate Trap That Holds at Most One Electron}

\section{Problem}

A thin dielectric film separates two metal electrodes, a source L and a drain R. Inside the film is one trap. It can be empty, hold one electron of spin up, or hold one electron of spin down. The repulsion between two electrons is so strong that the trap never holds both.

Let $G_L$ be the rate at which source electrons of \emph{one given spin} enter the empty trap, and $G_R$ the rate at which the electron on the trap leaves to the drain. Both are the same for the two spins. The charge magnitude is $q=e>0$, and $I$ is positive when electrons pass from L to R. Find the steady current at large bias.

``Large bias'' means three things:
\begin{itemize}
\item the trap level lies many $kT$ below the source Fermi level, so the source states at that energy are full;
\item it lies many $kT$ above the drain Fermi level, so the drain states there are empty;
\item the level for a second electron stays many $kT$ above the source Fermi level.
\end{itemize}
Hops against the current are then negligible. The hops are also taken to be sequential, without phase memory from one to the next, which is safe when $\hbar G_L$ and $\hbar G_R$ are far below $kT$.

\section{A tempting solution}

Treat each spin as a channel of its own. If $p_s$ is the probability that an electron of spin $s$ is on the trap, the channel fills when it is empty and empties when it is full:
\begin{equation}
\frac{dp_s}{d\tau}=G_L(1-p_s)-G_Rp_s .
\label{wrong}
\end{equation}
In the steady state $p_s=G_L/(G_L+G_R)$. Each channel carries $qG_Rp_s$, and the two together carry
\begin{equation}
I_{\rm ind}=\frac{2qG_LG_R}{G_L+G_R}.
\label{ind}
\end{equation}

\section{Where it fails}

Add the two occupations: $p_\uparrow+p_\downarrow=2G_L/(G_L+G_R)$. For $G_L>G_R$ this exceeds one, which is impossible for a trap that holds at most one electron.

The fault is the factor $1-p_s$ in (\ref{wrong}). It is the probability that spin $s$ is absent, and it includes the time during which the \emph{other} spin sits on the trap. Entry is then forbidden. The correct factor is the probability $p_0$ that the trap is empty,
\begin{equation}
p_0=1-p_\uparrow-p_\downarrow .
\label{norm}
\end{equation}
Equation (\ref{ind}) answers a different question: it is the current through a trap whose two electrons do not repel each other.

\section{Correct solution}

\subsection{Why entry is doubled and exit is not}

Start with an empty trap and a full source band. Let $v$ be the hopping amplitude and $\rho$ the density of band states per spin. One hop leads to a state with spin $s$ on the trap and a hole in band state $k$ of the same spin. A second electron cannot follow, so the only further hop is the return. With energies $\Delta_k$ measured from the initial state, the amplitudes obey
\begin{align}
i\hbar\,\dot c_0&=v\sum_{s,k}c_{ks}, &
i\hbar\,\dot c_{ks}&=\Delta_kc_{ks}+v^*c_0 .
\end{align}
Solving the second equation with $c_{ks}(0)=0$ and inserting the result in the first gives
\begin{equation}
\dot c_0(\tau)=-\frac{|v|^2}{\hbar^2}\sum_{s,k}\int_0^\tau
e^{-i\Delta_k(\tau-\tau')/\hbar}\,c_0(\tau')\,d\tau' .
\end{equation}
For a wide, flat band, $\sum_k e^{-i\Delta_ku/\hbar}\to\rho\int d\Delta\,e^{-i\Delta u/\hbar}=2\pi\hbar\rho\,\delta(u)$. The delta function sits at the end of the time integral and contributes half its weight. Each spin therefore adds $-(\pi|v|^2\rho/\hbar)c_0$, and the two spins give
\begin{equation}
\dot c_0=-G\,c_0,\qquad |c_0|^2=e^{-2G\tau},\qquad
G=\frac{2\pi|v|^2\rho}{\hbar}.
\end{equation}
The empty state decays at $2G$, where $G$ is the rate for one spin. For exit, the trap holds one electron of definite spin, the sum over $s$ has one term, and the decay rate is $G$.

This was tested by exact evolution of many-electron states with 240 band levels per spin, spacing $0.2$ and $G=0.2$, in units with $\hbar=1$. The slope of the logarithm of the survival probability between times 2 and 8 gave $2.0105\,G$ for entry and $1.0026\,G$ for exit. The small excess comes from the finite band. For half-width $D=24$ and total decay rate $\Gamma$, the band shifts a level at energy $E$ by $(\Gamma/2\pi)\ln[(D+E)/(D-E)]\simeq\Gamma E/(\pi D)$. The decaying state then satisfies $E(1-\Gamma/\pi D)=-i\Gamma/2$, so its rate is raised by the factor $1+\Gamma/(\pi D)$ to first order. This is $1.0053$ for $\Gamma=0.4$ and $1.0027$ for $\Gamma=0.2$, in agreement with the two numbers.

\subsection{Rate equations}

Each spin state gains from the empty state and loses to the drain:
\begin{equation}
\frac{dp_s}{d\tau}=G_Lp_0-G_Rp_s,\qquad s=\uparrow,\downarrow .
\label{rate}
\end{equation}
In the steady state $p_s=(G_L/G_R)p_0$ for both spins. Equation (\ref{norm}) becomes $p_0(1+2G_L/G_R)=1$, so
\begin{equation}
p_0=\frac{G_R}{2G_L+G_R},\qquad
p_1\equiv p_\uparrow+p_\downarrow=\frac{2G_L}{2G_L+G_R}.
\end{equation}
The current at the source is $q$ times the total entry rate $2G_Lp_0$. At the drain it is $qG_Rp_1$. Both give
\begin{equation}
\boxed{I=\frac{2q\,G_LG_R}{2G_L+G_R}}
\label{main}
\end{equation}

The inverse shows the meaning: $q/I=1/(2G_L)+1/G_R$. Each transferred electron costs a mean wait for entry, shortened by the choice of two spins, followed by a mean wait for exit.

A simulation with random attempts, in which an occupied trap refuses entry, gives the same answer. For $G_R=0.7\,G_L$ and 600\,000 attempts it yielded $I/(qG_L)=0.5196$, against $0.5185$ from (\ref{main}).

\subsection{Limits and variants}

If $G_L\gg G_R$, the trap is nearly always full and $I\to qG_R$: spin has dropped out. If $G_R\gg G_L$, the trap is nearly always empty, blocking hardly matters, and $I\to2qG_L$. In this limit (\ref{ind}) is also right. In general $I_{\rm ind}/I=(2G_L+G_R)/(G_L+G_R)$, which lies between 1 and 2.

Spin flips on the trap add $w(p_\downarrow-p_\uparrow)$ to the equation for $p_\uparrow$ and the opposite term to that for $p_\downarrow$. They cancel in the sum $p_1$, so the current is unchanged.

If the bias is reversed with the two contact rates held fixed, R supplies the electrons and the factor 2 moves to $G_R$. The magnitude becomes $2qG_LG_R/(G_L+2G_R)$. Unequal contacts thus make the current depend on the direction of the bias.

\subsection{When the bias is not large}

Keep double occupancy forbidden, but let both electrodes fill and empty the trap. Let $f_L$ and $f_R$ be their Fermi functions at the trap level. The entry rate per spin and the exit rate are
\begin{equation}
a=G_Lf_L+G_Rf_R,\qquad b=G_L(1-f_L)+G_R(1-f_R),
\end{equation}
and, as before, $p_0=b/(2a+b)$ and $p_1=2a/(2a+b)$. The net flow from the source is
\begin{equation}
\frac Iq=2G_Lf_Lp_0-G_L(1-f_L)p_1
=\frac{2G_L\,[f_Lb-(1-f_L)a]}{2a+b}.
\end{equation}
In the bracket the terms $G_Lf_L(1-f_L)$ cancel. What remains is $G_R[f_L(1-f_R)-(1-f_L)f_R]=G_R(f_L-f_R)$. Hence
\begin{equation}
I=\frac{2q\,G_LG_R(f_L-f_R)}{G_L(1+f_L)+G_R(1+f_R)} .
\end{equation}
It vanishes at zero bias and returns to (\ref{main}) for $f_L=1$, $f_R=0$. If the bias is raised until the source reaches the second-electron level, the three-state description fails.

\section{Worked example}

Take a film of thickness $d=3.0$ nm at 378 K ($kT=0.0326$ eV) under a field $F=3.0$ MV/cm $=0.30$ V/nm, so the bias is 0.90 V. The trap is neutral when empty, sits $x=1.4$ nm from the source and lies 2.9 eV below the local band edge. The electrode barrier is 3.0 eV. Relative to the source Fermi level the trap is at $3.0-2.9-0.42=-0.32$ eV. Relative to that of the drain it is at $-0.32+0.90=0.58$ eV.

\paragraph{Second electron.} With relative permittivity $\kappa=2.8$ and trap radius $a_t=0.4$ nm, an estimate of the repulsion, in Gaussian units, is $e^2/(\kappa a_t)=1.440/(2.8\times0.4)=1.286$ eV. Charges induced in the electrodes reduce it. The images have the sign of the electron at distances $2nd$ on either side, and the opposite sign at $2x$ and $2(nd\pm x)$. The reduction is
\begin{equation}
\frac{e^2}{\kappa}\left[\frac1{2x}+\sum_{n=1}^{\infty}\left(
\frac1{2(nd-x)}+\frac1{2(nd+x)}-\frac1{nd}\right)\right]=0.239\ \mbox{eV}.
\end{equation}
The net repulsion is 1.046 eV, and the second-electron level lies $1.046-0.320=0.726$ eV above the source Fermi level. For a rigid lattice all three large-bias conditions hold.

\paragraph{Rates.} For elastic tunnelling take $G=\nu e^{-2S}$ with an assumed prefactor $\nu=10^{14}\ \mbox{s}^{-1}$ and $S=\int\sqrt{2m^*B}\,dy/\hbar$, where $m^*$ is half the electron mass. The barrier height $B$ falls linearly, $dy=-dB/(qF)$, so
\begin{equation}
S=\frac{2\sqrt{2m^*}}{3\hbar qF}\left(B_{\rm high}^{3/2}-B_{\rm low}^{3/2}\right).
\end{equation}
On the source side $B$ runs from $2.9+0.42=3.32$ to 2.90 eV, and $2S=17.885$. On the drain side it runs from 2.90 to $2.9-0.48=2.42$ eV, and $2S=18.900$. Thus $G_L=1.709\times10^6\ \mbox{s}^{-1}$ and $G_R=6.19\times10^5\ \mbox{s}^{-1}$.

\paragraph{Current.} Equation (\ref{main}) gives
\begin{equation}
\frac Iq=\frac{2(1.709\times10^6)(6.19\times10^5)}
{2(1.709\times10^6)+6.19\times10^5}\ \mbox{s}^{-1}
=5.24\times10^5\ \mbox{s}^{-1},
\end{equation}
or $I=84$ fA $=8.4\times10^{-14}$ A. The mean waits are 0.29 $\mu$s for entry and 1.62 $\mu$s for exit, and the trap is occupied 85\% of the time. The tempting formula (\ref{ind}) gives 146 fA, too large by 73\% of the correct value, with an average occupation of 1.47 electrons. Ignoring spin altogether would give 73 fA.

\section{What the number is worth}

For a rigid lattice the conditions behind (\ref{main}) are well met here. Finite temperature and finite repulsion together lower the current by about 3 parts in $10^5$. The level broadening, $\hbar(2G_L+G_R)=2.7\times10^{-9}$ eV, is far below $kT$. Direct tunnelling through a pad 100 nm square, with the same unrounded barrier, adds about 0.04 fA in the simplest estimate, and about half that if the momentum parallel to the film is conserved where the mass changes. Thermal emission to the band is negligible at about $6\times10^{-15}\ \mbox{s}^{-1}$, even if the field is allowed to lower the trap depth by 0.79 eV, as it would for a trap that is charged when empty.

The rates themselves are much less certain. The current is proportional to the assumed prefactor $\nu$. A golden-rule estimate for a zero-range trap of the same depth and mass between free-electron electrodes gives a prefactor near $10^{15}\ \mbox{s}^{-1}$ and a current near 0.7 pA, so $\nu$ alone is uncertain by an order of magnitude. Raising $m^*$ by 10\% multiplies the current by 0.40. The exponent $S$ also assumes a parabolic dispersion about 3 eV into the gap. If $m^*$ is read as the band-edge mass and $B$ is replaced by the two-band form $B(1-B/E_g)$, a gap $E_g$ of 9 to 8 eV multiplies the current by 22 to 34. Rounding the barrier by image forces, with the trap level held fixed, multiplies it by about 5.5. If the level instead follows the local band edge, which the images lower by 0.12 eV at the trap, the factor is about 3.6. Both factors use $\kappa=2.8$; a tunnelling electron is screened by the lower optical permittivity, and $\kappa=2.0$ gives 9.6 and 5.2. Lattice relaxation matters too. Treat the lattice as classical and the tunnelling strength as independent of energy. Let $\lambda$ be the relaxation energy and $\Delta$ the relaxed trap level, the energy difference between the occupied and the empty trap with the lattice relaxed in each, measured from the Fermi level of the electrode concerned. The relaxed level is kept at the values found above, $-0.32$ and $0.58$ eV. For an electron of energy $E$ in the electrode, the energy needed to enter at fixed lattice positions then fluctuates as a Gaussian of mean $\lambda+\Delta-E$ and variance $2\lambda kT$. The hop occurs when this energy passes through zero, so the entry rate acquires the factor
\begin{equation}
\int dE\,f(E)\,\frac{e^{-(\lambda+\Delta-E)^2/4\lambda kT}}{\sqrt{4\pi\lambda kT}} ,
\end{equation}
where $E$ is measured from that Fermi level. For exit, $f$ becomes $1-f$ and the exponent contains $\lambda+E-\Delta$. A rough $\lambda=0.5$ eV gives 0.171 for entry and 0.663 for exit, and the current falls to 39 fA. With double occupancy still forbidden, inserting the two reduced rates in (\ref{main}) reproduces the calculation with return hops to within 2 parts in $10^5$: the rates have changed and the formula has not. The choice of level matters. If $-0.32$ eV is instead the level at the lattice positions of the empty trap, the relaxed level lies $\lambda$ lower, only 0.08 eV above the drain Fermi level, and with double occupancy forbidden the current is multiplied by 0.016 in place of 0.46.

The figure of 39 fA rests on three simplifications. First, entry now takes place near the source Fermi level and exit well below the trap level. If the tunnelling exponent is evaluated at the energy of each hop, the factors become 0.37 and 0.18 and the current is 17 fA. Second, Si--O vibrations of 0.06 to 0.13 eV lie above $kT$, and a single quantum mode of such energy gives a current ratio of 0.49 to 0.53 in place of 0.46. Third, a linearly coupled lattice lowers the energy of $n$ trapped electrons by $n^2\lambda$, which reduces the repulsion by $2\lambda$. If 1.046 eV is the repulsion at fixed lattice positions, $\lambda=0.5$ eV leaves only 0.046 eV and puts the second-electron level 0.27 eV below the source Fermi level. The third large-bias condition then fails. With a classical lattice and energy-independent tunnelling strengths, the same for both electrons, the current is about 51 fA, 32\% above (\ref{main}) with the reduced rates. For $\lambda=0.3$ eV the excess is about 0.35\%. For $\lambda=0.36$ eV, which puts the relaxed second-electron level within 0.01 eV of the source Fermi level, it is still only about 2.5\%, since the second entry costs a further $\lambda$ at fixed lattice positions. If the tunnelling exponent is evaluated at the energy of each hop, with the same barrier for both electrons, the three excesses grow to about 100\%, 3\% and 22\%. They also depend on the estimate of the repulsion: a uniformly charged sphere of radius 0.4 nm gives a net 1.30 eV, and at $\lambda=0.5$ eV the 32\% falls to about 2\% and the 100\% to about 18\%. For traps 1.0 and 1.4 nm from the source and $\lambda$ up to 1.5 eV, with the repulsion adjusted to place the relaxed second-electron level $10kT$ above the source Fermi level, the error of (\ref{main}) stays below 0.2\%. With a margin of $5kT$ it reaches 12\%. For smaller margins the error has to be computed.

The barrier, depth, mass, prefactor, trap radius, permittivity and relaxation energy are rough values in the regime of organosilicate low-k glass, not data for a particular film. The film is taken thin so that one trap can join both electrodes. The field is half of a rough breakdown field of 6 MV/cm. In a film many times thicker, at this field and barrier, a single trap passes electrons at no useful rate: already at 9 nm a trap of this depth passes fewer than $10^{-9}$ per second. Other routes, such as a chain of traps, are not described by (\ref{main}). Near 6 MV/cm a trap about 2 eV deep and 2 nm from the source can empty into the band of the film through the triangular barrier; (\ref{main}) then applies with that exit rate as $G_R$, and with the same prefactor it gives about $10^4\ \mbox{s}^{-1}$. In the thin film the doubtful assumptions include the prefactor, the parabolic dispersion, the unrounded barrier and the elastic hops. Rounding the barrier multiplies the current by about 3.6 to 5.5 for $\kappa=2.8$. Dropping the elastic hops, with double occupancy still forbidden and the relaxed level kept at $-0.32$ eV, multiplies it by 0.2 to 0.5 for $\lambda=0.5$ eV; for a classical lattice the range is 0.44 to 0.87 at $\lambda=0.3$ eV and 0.01 to 0.02 at $\lambda=1.0$ eV. The full numerical output follows.

\section*{Numbers as computed}
\begin{verbatim}
Unitary test: entry rate / G = 2.0105
Unitary test: exit rate / G = 1.0026
Random-hop test: simulated rate = 0.5196 (G_L = 1)
Random-hop test: formula = 0.5185
Random-hop test: G_R/G_L = 0.70
Film thickness = 3.0 nm
Trap distance from source = 1.4 nm
Field = 3.0 MV/cm
Bias = 0.90 V
Temperature = 378 K
Thermal energy kT = 0.0326 eV
Electrode barrier (rough) = 3.0 eV
Trap depth (rough) = 2.9 eV
Tunnelling mass (rough) = 0.50 electron masses
Attempt rate (rough) = 1.0e+14 1/s
Relative permittivity (rough) = 2.8
Trap radius (rough) = 0.4 nm
Trap level from source Fermi level = -0.320 eV
Trap level from drain Fermi level = 0.580 eV
Gaussian e^2 = 1.4400 eV nm
Bare repulsion = 1.286 eV
Image reduction of repulsion = 0.239 eV
Net repulsion = 1.046 eV
Second-electron level from source = 0.726 eV
Tunnel exponent 2S, source side = 17.885
Tunnel exponent 2S, drain side = 18.900
G_L per spin = 1.7093e+06 1/s
G_R = 6.1907e+05 1/s
Empty-trap probability = 0.1533
Occupied-trap probability = 0.8467
Mean wait for entry = 0.2925 us
Mean wait for exit = 1.6153 us
Electron transfer rate = 5.2415e+05 1/s
Trap current = 83.98 fA = 8.398e-14 A
Spinless current = 72.81 fA
Current without repulsion = 145.63 fA
Finite T and repulsion: current ratio = 0.999969
Level broadening scale = 2.66e-09 eV
Pad side = 100 nm
Direct tunnelling through pad = 3.58e-02 fA
Upper-bound field lowering = 0.786 eV
Upper-bound thermal emission = 6.44e-15 1/s
Image-lowered barrier: current ratio = 5.55
Mass raised 10 percent: current ratio = 0.400
Relaxation energy (rough) = 0.50 eV
Relaxation factor on entry = 0.1714
Relaxation factor on exit = 0.6634
Relaxation: current ratio = 0.4606
Relaxed current = 38.68 fA
One-way formula / relaxed = 1.000016
Breakdown field (rough) = 6.0 MV/cm
Field / rough breakdown field = 0.50
\end{verbatim}
